# Strain relaxation and the order of a ferroelectric transition: a program that tests the result

```python
"""
Result under test: a strain with energy C*eps^2/2 + g*eps*Q^2, relaxed at zero
stress, lowers the quartic coefficient b of a mode energy
    a*Q^2/2 + b*Q^4/4 + c*Q^6/6,   a = a_slope*(T - T0),  c > 0,
to b_free = b - 2*g^2/C. For 0 <= b < 2*g^2/C the transition is continuous at
fixed strain and discontinuous at zero stress.
Q: polarization (C/m^2); eps: stretch along the polar axis, accompanied by a
fixed transverse contraction; C: stiffness of that strain pattern (Pa);
g: coupling (J m/C^2). Inputs are rough typical values for BaTiO3.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_B
from scipy.optimize import minimize, minimize_scalar

# Rough inputs
C11, C12 = 170e9, 80e9            # cubic stiffnesses, Pa
stretch = 0.11                    # spontaneous stretch / Q^2, m^4/C^2
contraction = 0.4                 # transverse contraction / stretch
curie_constant, T0 = 1.5e5, 385.0  # K, K
b, c = 2.3e9, 1.7e10              # J m^5/C^4, J m^9/C^6

pattern = np.array([-contraction, -contraction, 1.0])
stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
coupling = -stiffness @ (stretch * pattern)
C = pattern @ stiffness @ pattern
g = coupling @ pattern
a_slope = 1 / (epsilon_0 * curie_constant)

# Derived formulas
threshold = 2 * g**2 / C
b_free = b - threshold
Q_jump = np.sqrt(-3 * b_free / (4 * c))
a_jump = 3 * b_free**2 / (16 * c)
T_jump = T0 + a_jump / a_slope
a_heat = b_free**2 / (4 * c)
T_heat = T0 + a_heat / a_slope
latent = T_jump * a_slope * Q_jump**2 / 2
Q_end = np.sqrt(-3 * b_free / (10 * c))
a_end = 9 * b_free**2 / (20 * c)
E_end = 6 * b_free**2 / (25 * c) * Q_end
b_film = b - 2 * coupling[2]**2 / C11


def ordered_Q(T, quartic):
    a = a_slope * (T - T0)
    return np.sqrt((-quartic + np.sqrt(quartic**2 - 4*a*c)) / (2*c))


def energy(Q, eps, T, quartic):
    """Original energy density in J/m^3, strain not eliminated."""
    return (a_slope * (T - T0) * Q**2 / 2 + quartic * Q**4 / 4
            + c * Q**6 / 6 + C * eps**2 / 2 + g * eps * Q**2)


def equilibrium(T, quartic, strain=None):
    """Global minimum (|Q|, eps, energy); strain=None means stress-free."""
    eps_zero = 0.0 if strain is None else strain
    best = (0.0, eps_zero, energy(0.0, eps_zero, T, quartic))
    options = dict(xatol=1e-9, fatol=1e-12, maxiter=2000, maxfev=4000)
    for x in (0.02, 0.5, 1.0, 1.5, 2.0, 3.0):
        for y in ((0.0, 2.0, 5.0) if strain is None else (None,)):
            if strain is None:
                start = [x, y]

                def scaled(v):
                    return energy(0.1*v[0], 1e-3*v[1], T, quartic) / 1e5
            else:
                start = [x]

                def scaled(v):
                    return energy(0.1*v[0], strain, T, quartic) / 1e5
            found = minimize(scaled, start, method="Nelder-Mead",
                             options=options)
            value = found.fun * 1e5
            if value < best[2] - 1e-9:
                eps = 1e-3*found.x[1] if strain is None else strain
                best = (abs(0.1*found.x[0]), eps, value)
    return best


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# Elimination: relax strain numerically at each Q, with a = 0
step = 5e-4
Q_grid = step * np.arange(1, 501)
relaxed = np.array([
    1e5 * minimize_scalar(
        lambda y: energy(Q, 1e-3*y, T0, b) / 1e5).fun for Q in Q_grid])
reduced = b_free * Q_grid**4 / 4 + c * Q_grid**6 / 6
assert np.max(np.abs(relaxed - reduced)) < 1e-6 * np.max(np.abs(reduced))

# Transition, heating limit and field end point from the relaxed table
ratio = -2 * relaxed / Q_grid**2
assert close(ratio.max(), a_jump, 1e-3)
assert abs(Q_grid[ratio.argmax()] - Q_jump) < 2 * step
Q_mid = Q_grid[1:-1]
slope = (relaxed[2:] - relaxed[:-2]) / (2 * step)
curvature = (relaxed[2:] - 2*relaxed[1:-1] + relaxed[:-2]) / step**2
assert close((-slope / Q_mid).max(), a_heat, 2e-3)
i_end = curvature.argmin()
assert close(-curvature[i_end], a_end, 2e-3)
assert abs(Q_mid[i_end] - Q_end) < 2 * step
assert close(-curvature[i_end]*Q_mid[i_end] + slope[i_end], E_end, 5e-3)

# Stress-free jump: joint minimization just below and just above
below = equilibrium(T_jump - 0.01, b)
above = equilibrium(T_jump + 0.01, b)
assert close(below[0], Q_jump, 0.01) and above[0] == 0.0
assert close(below[1], -g * Q_jump**2 / C, 0.01)
F_low = equilibrium(T_jump - 0.03, b)[2]
assert close(T_jump * (below[2] - F_low) / 0.02, latent, 0.01)

# Clamped transition: continuous with a square-root law, also when strained
held_strain = 1e-3
strain_shift = -2 * g * held_strain / a_slope
for strain, T_c in ((0.0, T0), (held_strain, T0 + strain_shift)):
    Q_far = equilibrium(T_c - 0.1, b, strain)[0]
    Q_near = equilibrium(T_c - 0.025, b, strain)[0]
    assert close(Q_far / Q_near, 2.0, 0.01)
    assert close(Q_near, np.sqrt(a_slope * 0.025 / b), 0.01)
    assert equilibrium(T_c + 0.025, b, strain)[0] == 0.0

# Threshold from both sides, and the need for b >= 0 when clamped
assert equilibrium(T0 + 0.1, 0.9 * threshold)[0] > 0.05
assert equilibrium(T0 + 0.1, 1.1 * threshold)[0] == 0.0
assert equilibrium(T0 + 0.1, 0.9 * threshold, 0.0)[0] == 0.0
assert equilibrium(T0 + 0.1, -3e8, 0.0)[0] > 0.05
Q_far = equilibrium(T0 - 0.16, threshold)[0]
Q_near = equilibrium(T0 - 0.01, threshold)[0]
assert close(Q_far / Q_near, 2.0, 0.01)

# Relaxed stiffness of the clamped ordered state, by second difference
T_test, h = T0 - 1.0, 1e-5
f_minus, f_zero, f_plus = [equilibrium(T_test, b, s)[2] for s in (-h, 0.0, h)]
C_test = C - threshold * C / (b + 2 * c * ordered_Q(T_test, b)**2)
assert close((f_plus - 2*f_zero + f_minus) / h**2, C_test, 0.01)
C_onset = C - 2 * g**2 / b


# All three normal strains free, or only the film normal free
def quartic_drop(free_axes):
    P = 0.17

    def scaled(v):
        e = np.zeros(3)
        e[free_axes] = 1e-3 * v
        return (e @ stiffness @ e / 2 + P**2 * coupling @ e) / 1e5
    found = minimize(scaled, np.zeros(len(free_axes)), method="BFGS")
    return -4 * found.fun * 1e5 / P**4


assert close(quartic_drop([0, 1, 2]), threshold, 1e-5)
assert close(quartic_drop([2]), b - b_film, 1e-5)

# State at the temperature of use
T_use = 300.0
Q_use, Q_use_clamped = ordered_Q(T_use, b_free), ordered_Q(T_use, b)
assert close(equilibrium(T_use, b)[0], Q_use, 1e-4)
assert close(equilibrium(T_use, b, 0.0)[0], Q_use_clamped, 1e-4)

# Sizes of neglected effects, from rough auxiliary values
b_drift = 2e7                     # change of b per kelvin, J m^5/(C^4 K)
third_order_ratio = 10.0          # |third-order stiffness| / C
gradient = 1e-10                  # J m^3/C^2, energy gradient*|dQ/dx|^2/2
volts, thickness = 1.0, 100e-9    # working capacitor, V and m
g_effect = threshold * (1.05**2 - 1) / abs(b_free)
drift_effect = b_drift * (T_jump - T0) / abs(b_free)
elastic_effect = third_order_ratio * C * stretch**3 / c
xi = np.sqrt(gradient / a_jump)
fluctuation = k_B * T_jump * np.exp(-1) / (4 * np.pi * gradient * xi)
E_work = volts / thickness

print(f"C11, C12 (rough inputs): {C11/1e9:.0f}, {C12/1e9:.0f} GPa")
print(f"stretch per Q^2 (rough input): {stretch:.2f} m^4/C^2")
print(f"contraction / stretch (rough input): {contraction:.1f}")
print(f"Curie constant (rough input): {curie_constant:.2e} K")
print(f"T0 (rough input): {T0:.0f} K")
print(f"b clamped (rough input): {b:.2e} J m^5/C^4")
print(f"c (rough input): {c:.2e} J m^9/C^6")
print(f"a_slope: {a_slope:.3e} J m/(C^2 K)")
print(f"C of strain pattern: {C/1e9:.1f} GPa")
print(f"g: {g:.4e} J m/C^2")
print(f"threshold 2g^2/C: {threshold:.4e} J m^5/C^4")
print(f"b stress-free: {b_free:.4e} J m^5/C^4")
print(f"|g| at which b stress-free vanishes: {np.sqrt(b*C/2):.4e} J m/C^2")
print(f"a at free transition: {a_jump:.3e} J m/C^2")
print(f"free transition above T0: {T_jump-T0:.2f} K")
print(f"free transition temperature: {T_jump:.2f} K")
print(f"polarization jump: {Q_jump:.4f} C/m^2 = {100*Q_jump:.2f} uC/cm2")
print(f"strain jump: {100*(-g*Q_jump**2/C):.3f} %")
print(f"latent heat: {latent/1e6:.2f} J/cm3")
print(f"joint minimum 0.01 K below: Q = {100*below[0]:.2f} uC/cm2")
print(f"joint minimum 0.01 K above: Q = {100*above[0]:.2f} uC/cm2")
print(f"heating limit above T0: {T_heat-T0:.2f} K")
print(f"clamped Q 0.1 K below T0: {100*equilibrium(T0-0.1,b,0.0)[0]:.3f} uC/cm2")
print(f"clamped Q 0.025 K below T0: "
      f"{100*equilibrium(T0-0.025,b,0.0)[0]:.3f} uC/cm2")
print(f"clamped shift for held strain {100*held_strain:.1f} %: "
      f"{strain_shift:.1f} K")
print(f"relaxed stiffness at clamped onset: {C_onset/1e9:.1f} GPa")
print(f"film coupling to normal strain: {coupling[2]:.3e} J m/C^2")
print(f"b of film free along normal: {b_film:.3e} J m^5/C^4")
print(f"end-point temperature above T0: {a_end/a_slope:.2f} K")
print(f"end-point polarization: {100*Q_end:.2f} uC/cm2")
print(f"end-point field: {E_end/1e8:.5f} MV/cm")
print(f"working voltage, thickness: {volts:.0f} V, {thickness*1e9:.0f} nm")
print(f"working field: {E_work/1e8:.3f} MV/cm")
print(f"working field / end-point field: {E_work/E_end:.1f}")
print(f"free Q at {T_use:.0f} K: {100*Q_use:.1f} uC/cm2")
print(f"free strain at {T_use:.0f} K: {100*stretch*Q_use**2:.2f} %")
print(f"clamped Q at {T_use:.0f} K: {100*Q_use_clamped:.1f} uC/cm2")
print(f"5% larger |g|: decrease of b_free / |b_free| = {100*g_effect:.0f} %")
print(f"drift of b (rough input): {b_drift:.1e} J m^5/(C^4 K)")
print(f"drift of b from T0 to transition / |b_free|: {100*drift_effect:.0f} %")
print(f"third-order stiffness / C (rough input): {third_order_ratio:.0f}")
print(f"third-order elasticity, change of c / c: {100*elastic_effect:.0f} %")
print(f"gradient coefficient (rough input): {gradient:.1e} J m^3/C^2")
print(f"correlation length of disordered state at free transition: {xi*1e9:.1f} nm")
print(f"fluctuation correlation at that range / Q_jump^2, without the direction-dependent effect of bound charges: "
      f"{100*fluctuation/Q_jump**2:.1f} %")
print("every check passed")
```

Output:

```
C11, C12 (rough inputs): 170, 80 GPa
stretch per Q^2 (rough input): 0.11 m^4/C^2
contraction / stretch (rough input): 0.4
Curie constant (rough input): 1.50e+05 K
T0 (rough input): 385 K
b clamped (rough input): 2.30e+09 J m^5/C^4
c (rough input): 1.70e+10 J m^9/C^6
a_slope: 7.529e+05 J m/(C^2 K)
C of strain pattern: 122.0 GPa
g: -1.3420e+10 J m/C^2
threshold 2g^2/C: 2.9524e+09 J m^5/C^4
b stress-free: -6.5240e+08 J m^5/C^4
|g| at which b stress-free vanishes: 1.1845e+10 J m/C^2
a at free transition: 4.694e+06 J m/C^2
free transition above T0: 6.23 K
free transition temperature: 391.23 K
polarization jump: 0.1697 C/m^2 = 16.97 uC/cm2
strain jump: 0.317 %
latent heat: 4.24 J/cm3
joint minimum 0.01 K below: Q = 16.97 uC/cm2
joint minimum 0.01 K above: Q = 0.00 uC/cm2
heating limit above T0: 8.31 K
clamped Q 0.1 K below T0: 0.572 uC/cm2
clamped Q 0.025 K below T0: 0.286 uC/cm2
clamped shift for held strain 0.1 %: 35.6 K
relaxed stiffness at clamped onset: -34.6 GPa
film coupling to normal strain: -1.166e+10 J m/C^2
b of film free along normal: 7.005e+08 J m^5/C^4
end-point temperature above T0: 14.96 K
end-point polarization: 10.73 uC/cm2
end-point field: 0.00645 MV/cm
working voltage, thickness: 1 V, 100 nm
working field: 0.100 MV/cm
working field / end-point field: 15.5
free Q at 300 K: 28.9 uC/cm2
free strain at 300 K: 0.92 %
clamped Q at 300 K: 15.4 uC/cm2
5% larger |g|: decrease of b_free / |b_free| = 46 %
drift of b (rough input): 2.0e+07 J m^5/(C^4 K)
drift of b from T0 to transition / |b_free|: 19 %
third-order stiffness / C (rough input): 10
third-order elasticity, change of c / c: 10 %
gradient coefficient (rough input): 1.0e-10 J m^3/C^2
correlation length of disordered state at free transition: 4.6 nm
fluctuation correlation at that range / Q_jump^2, without the direction-dependent effect of bound charges: 1.2 %
every check passed
```
